# Why raw quadrature weights over 1/r are not least-squares THC: a program that tests the result

```python
"""Raw quadrature core versus least-squares core in tensor hypercontraction.

Result under test: for (pq|rs) ~ sum_PQ X_pP X_qP Z_PQ X_rQ X_sQ on fixed
points, the fitted core Z = S^+ E S^+ has the least Frobenius error of all
cores. The raw core w_P w_Q / |r_P-r_Q| has no defined diagonal and a larger
error, whatever finite diagonal is supplied.
X: orbital values, w: weights, S: Gram matrix of pair products at the points,
E: exact integrals contracted with those products. Atomic units throughout.
On a cubic lattice (spacing h) omission of the diagonal leaves an error
C h^2 times the overlap of the two densities, to leading order.
"""
import numpy as np
from scipy import constants
from scipy.integrate import dblquad
from scipy.linalg import lstsq
from scipy.spatial.distance import cdist
from scipy.special import erfc
from pyscf import ao2mo, dft, gto, scf


def lattice_constant(kappa):
    """Constant C of the punctured cubic lattice sum, by Ewald splitting."""
    n = np.arange(-8, 9)
    n2 = (n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2)
    n2 = n2[n2 > 0].astype(float)
    real_sum = np.sum(erfc(kappa * np.sqrt(n2)) / np.sqrt(n2))
    wave_sum = np.sum(np.exp(-np.pi**2 * n2 / kappa**2) / (np.pi * n2))
    return (2 * kappa / np.sqrt(np.pi) + np.pi / kappa**2
            - real_sum - wave_sum)


def punctured_self_repulsion(p, h):
    """Double lattice sum without coincident points, normalized Gaussian.

    The sum over pairs is regrouped by their separation, which is exact.
    """
    half = int(np.ceil(6.5 / np.sqrt(p) / h))
    x = h * np.arange(-half, half + 1)
    line = np.sqrt(p / np.pi) * np.exp(-p * x**2)
    corr = h * np.convolve(line, line[::-1])
    s = h * np.arange(-2 * half, 2 * half + 1)
    dist = np.sqrt(s[:, None, None]**2 + s[None, :, None]**2
                   + s[None, None, :]**2)
    dist[2 * half, 2 * half, 2 * half] = np.inf
    return h**3 * np.einsum('i,j,k,ijk->', corr, corr, corr, 1 / dist,
                            optimize=True)


# --- Cubic lattice: size and origin of the diagonal error ---
C = lattice_constant(2.0)
assert abs(C - lattice_constant(1.5)) < 1e-10
p = 1.0
exact_gauss = np.sqrt(2 * p / np.pi)
overlap_gauss = (p / (2 * np.pi))**1.5
print(f"Lattice constant C = {C:.6f} (dimensionless)")
ball_coefficient = 1.2 * (4 * np.pi / 3)**(1 / 3)
print(f"Ball self-term coefficient = {ball_coefficient:.6f} (dimensionless)")
print(f"Gaussian exponent = {p:.1f} bohr^-2")
print(f"Exact Gaussian self-repulsion = {exact_gauss:.6f} Eh")
deviation = []
for h in (0.4, 0.2):
    lattice = punctured_self_repulsion(p, h)
    measured = (exact_gauss - lattice) / (h**2 * overlap_gauss)
    deviation.append(measured - C)
    corrected = lattice + C * h**2 * overlap_gauss
    print(f"h = {h:.1f} bohr: punctured sum = {lattice:.6f} Eh, "
          f"measured C = {measured:.5f}")
    print(f"  error punctured = {lattice - exact_gauss:.3e} Eh, "
          f"with C diagonal = {corrected - exact_gauss:.3e} Eh")
assert abs(deviation[1]) < 0.03
assert 3.3 < deviation[0] / deviation[1] < 4.7   # remainder is of order h^2

# Self-repulsion integral of a unit ball, shell by shell, both halves equal
shells = 2 * dblquad(lambda s, r: 16 * np.pi**2 * r * s**2,
                     0, 1, 0, lambda r: r)[0]
assert abs(shells - 1.2 * (4 * np.pi / 3)**2) < 1e-8

# --- Water molecule: exact integrals and reference energies ---
bond, angle = 1.81, 104.5
half_angle = np.radians(angle / 2)
y, z = bond * np.sin(half_angle), bond * np.cos(half_angle)
mol = gto.M(atom=[['O', (0, 0, 0)], ['H', (0, y, z)], ['H', (0, -y, z)]],
            basis='cc-pvdz', unit='Bohr', verbose=0)
nao = mol.nao_nr()
row, col = np.tril_indices(nao)
scale = np.where(row == col, 1.0, np.sqrt(2.0))  # keeps the full tensor norm
V = mol.intor('int2e', aosym='s4') * np.outer(scale, scale)
norm_V = np.linalg.norm(V)
overlap_exact = mol.intor('int1e_ovlp')[row, col] * scale
mf = scf.RHF(mol)
mf.conv_tol = 1e-11
mf.kernel()
assert mf.converged
D = mf.make_rdm1()


def coulomb_exchange(T):
    """Coulomb and exchange energies of the fixed density with integrals T."""
    full = ao2mo.restore(1, np.ascontiguousarray(T / np.outer(scale, scale)),
                         nao)
    coulomb = 0.5 * np.einsum('pqrs,pq,rs->', full, D, D, optimize=True)
    exchange = -0.25 * np.einsum('pqrs,pr,qs->', full, D, D, optimize=True)
    return np.array([coulomb, exchange])


E_ref = coulomb_exchange(V)
one_electron = np.einsum('pq,qp->', mf.get_hcore(), D)
assert abs(one_electron + E_ref.sum() + mol.energy_nuc() - mf.e_tot) < 1e-7
print(f"Water: OH = {bond:.2f} bohr, angle = {angle:.1f} degrees, cc-pVDZ")
print(f"Orbitals = {nao}, distinct pairs = {len(row)} (counts)")
print(f"RHF energy = {mf.e_tot:.6f} Eh")
print(f"Exact Coulomb = {E_ref[0]:.6f} Eh, exchange = {E_ref[1]:.6f} Eh")


def relative_error(T):
    return np.linalg.norm(T - V) / norm_V


def projector_basis(A, cutoff):
    U, sigma, _ = np.linalg.svd(A, full_matrices=False)
    return U[:, sigma > cutoff * sigma[0]]


def projected(U):
    return U @ (U.T @ V @ U) @ U.T


print("Below: errors are relative Frobenius errors (dimensionless)")
results = []
for n_rad, n_ang in ((4, 14), (7, 14), (10, 38), (20, 50)):
    grid = dft.gen_grid.Grids(mol)
    grid.verbose = 0
    grid.atom_grid = {'O': (n_rad, n_ang), 'H': (n_rad, n_ang)}
    grid.prune = None
    grid.build()
    X = mol.eval_gto('GTOval_sph', grid.coords)
    # points of negligible weighted density, and padding, are left out
    keep = grid.weights * np.sum(X**2, axis=1) > 1e-10
    points, w, X = grid.coords[keep], grid.weights[keep], X[keep]
    n_points = len(w)
    products = (X[:, row] * X[:, col] * scale).T
    length = np.sum(X**2, axis=1)
    A = products / length            # unit columns: same range, better scaled
    weighted = products * w

    # Ordinary quadrature of a smooth integrand
    err_overlap = (np.linalg.norm(products @ w - overlap_exact)
                   / np.linalg.norm(overlap_exact))

    # One electron on the grid, the other integrated analytically
    potential = mol.intor('int1e_grids', grids=points)
    err_semi = relative_error(weighted @ (potential[:, row, col] * scale))

    # Raw core with two finite choices for its undefined diagonal
    distance = cdist(points, points)
    np.fill_diagonal(distance, np.inf)
    assert distance.min() > 0
    T_zero = weighted @ (1 / distance) @ weighted.T
    radius = (3 * w / (4 * np.pi))**(1 / 3)
    T_ball = T_zero + (weighted * (1.2 / radius)) @ weighted.T

    # Least-squares core, applied as a projection. Singular values below 1e-7
    # of the largest are dropped, and the printed pair rank counts those kept.
    # On the two smallest grids this truncation leaves the fitted error above
    # the true least-squares minimum, on 7 x 14 by more than a factor of 2.
    U = projector_basis(A, 1e-7)
    T_fit = projected(U)
    err_zero, err_ball, err_fit = map(relative_error, (T_zero, T_ball, T_fit))
    for T, err in ((T_zero, err_zero), (T_ball, err_ball)):
        assert err_fit < err
        core_part = np.linalg.norm(T - T_fit) / norm_V
        assert abs(err**2 - err_fit**2 - core_part**2) < 1e-5 * err**2

    # Closed formula S^+ E S^+ against a singular-value projection, both at a
    # coarser cutoff than T_fit: 1e-4 in singular values, 1e-8 in those of S
    if n_points < len(row):
        S = (X @ X.T)**2 / np.outer(length, length)
        E = A.T @ V @ A
        lam, vec = np.linalg.eigh(S)
        good = lam > 1e-8 * lam[-1]
        S_inv = (vec[:, good] / lam[good]) @ vec[:, good].T
        T_formula = A @ (S_inv @ E @ S_inv) @ A.T
        T_svd = projected(projector_basis(A, 1e-4))
        assert np.linalg.norm(T_formula - T_svd) < 1e-5 * norm_V

    print(f"Grid {n_rad} x {n_ang} per atom: points = {n_points}, "
          f"pair rank = {U.shape[1]}")
    print(f"  overlap error = {err_overlap:.2e}, "
          f"one-sided quadrature error = {err_semi:.2e}")
    print(f"  raw error: zero diagonal = {err_zero:.3e}, "
          f"ball diagonal = {err_ball:.3e}")
    print(f"  fitted error = {err_fit:.2e}, "
          f"raw(zero)/fitted = {err_zero / err_fit:.2e}")

    # Best diagonal that raw off-diagonal elements can be given, from least
    # squares with singular values below 1e-12 of the largest dropped. The
    # printed error is thus an upper bound, on 10 x 38 slightly above the minimum.
    if n_points < 1300:
        gram = (A.T @ A)**2
        rhs = np.einsum('iP,iP->P', A, (V - T_zero) @ A)
        diagonal = lstsq(gram, rhs, cond=1e-12)[0]
        err_best = relative_error(T_zero + (A * diagonal) @ A.T)
        assert err_fit < err_best
        assert err_best < min(err_zero, err_ball) + 1e-4
        print(f"  raw error with best possible diagonal = {err_best:.3e}")

    shifts = [1e3 * (coulomb_exchange(T) - E_ref)
              for T in (T_zero, T_ball, T_fit)]
    for k, name in enumerate(('Coulomb', 'exchange')):
        print(f"  {name} error, mEh: zero = {shifts[0][k]:.3f}, "
              f"ball = {shifts[1][k]:.3f}, fitted = {shifts[2][k]:.2e}")
    results.append((err_overlap, err_semi, err_zero, err_ball, err_fit,
                    shifts[0][0]))

# With enough points the fitted core is far better, under either diagonal
for res in results[2:]:
    assert min(res[2], res[3]) > 10 * res[4]
# On the finest grid the same points serve well once the kernel is smoothed
assert results[-1][0] < results[-1][2]
assert results[-1][1] < results[-1][2]
assert results[-1][4] < 1e-4
hartree_kj = (constants.physical_constants['Hartree energy'][0]
              * constants.N_A / 1000)
print(f"Finest grid, zero diagonal: Coulomb error = "
      f"{results[-1][5] * 1e-3 * hartree_kj:.2f} kJ/mol")
print("all assertions hold")
```

Printed output:

```
Lattice constant C = 2.837297 (dimensionless)
Ball self-term coefficient = 1.934390 (dimensionless)
Gaussian exponent = 1.0 bohr^-2
Exact Gaussian self-repulsion = 0.797885 Eh
h = 0.4 bohr: punctured sum = 0.769279 Eh, measured C = 2.81584
  error punctured = -2.861e-02 Eh, with C diagonal = 2.180e-04 Eh
h = 0.2 bohr: punctured sum = 0.790692 Eh, measured C = 2.83196
  error punctured = -7.192e-03 Eh, with C diagonal = 1.356e-05 Eh
Water: OH = 1.81 bohr, angle = 104.5 degrees, cc-pVDZ
Orbitals = 24, distinct pairs = 300 (counts)
RHF energy = -76.026770 Eh
Exact Coulomb = 46.900977 Eh, exchange = -8.976106 Eh
Below: errors are relative Frobenius errors (dimensionless)
Grid 4 x 14 per atom: points = 166, pair rank = 161
  overlap error = 2.72e-01, one-sided quadrature error = 3.30e-01
  raw error: zero diagonal = 4.921e-01, ball diagonal = 4.675e-01
  fitted error = 1.25e-01, raw(zero)/fitted = 3.95e+00
  raw error with best possible diagonal = 3.790e-01
  Coulomb error, mEh: zero = -20841.758, ball = -19032.396, fitted = 1.59e+03
  exchange error, mEh: zero = 4703.522, ball = 3798.841, fitted = -2.57e+02
Grid 7 x 14 per atom: points = 290, pair rank = 235
  overlap error = 7.32e-02, one-sided quadrature error = 7.78e-02
  raw error: zero diagonal = 1.891e-01, ball diagonal = 1.140e-01
  fitted error = 8.80e-03, raw(zero)/fitted = 2.15e+01
  raw error with best possible diagonal = 1.001e-01
  Coulomb error, mEh: zero = -4326.033, ball = -1662.272, fitted = -4.80e+00
  exchange error, mEh: zero = 1657.079, ball = 325.198, fitted = -9.16e+00
Grid 10 x 38 per atom: points = 1118, pair rank = 280
  overlap error = 7.89e-03, one-sided quadrature error = 8.97e-03
  raw error: zero diagonal = 6.451e-02, ball diagonal = 1.683e-02
  fitted error = 3.01e-15, raw(zero)/fitted = 2.15e+13
  raw error with best possible diagonal = 9.760e-03
  Coulomb error, mEh: zero = -1309.724, ball = -161.199, fitted = 1.14e-10
  exchange error, mEh: zero = 701.134, ball = 126.872, fitted = -2.84e-11
Grid 20 x 50 per atom: points = 2776, pair rank = 280
  overlap error = 2.34e-03, one-sided quadrature error = 2.18e-03
  raw error: zero diagonal = 3.524e-02, ball diagonal = 8.750e-03
  fitted error = 2.44e-15, raw(zero)/fitted = 1.44e+13
  Coulomb error, mEh: zero = -829.862, ball = -236.894, fitted = 4.26e-11
  exchange error, mEh: zero = 406.397, ball = 109.913, fitted = -7.11e-12
Finest grid, zero diagonal: Coulomb error = -2178.80 kJ/mol
all assertions hold
```
